# How Detuned Donor Resonances Preserve Mobility, and What Limits Them

## Definitions and conventions

A donor in a degenerate oxide semiconductor supplies one electron and leaves a positive charge behind. It may also carry an empty orbital whose energy lies above the Fermi energy. Two questions follow: how strongly does that orbital scatter conduction electrons, and how far above the Fermi energy must it lie before the mobility no longer suffers?

Energies are measured from the bottom of a spherical parabolic band,

$$\varepsilon_k=bk^2,\qquad b=\frac{\hbar^2}{2m}.$$

The electron density $n$ equals the donor density. The Fermi wavenumber is $k_F=(3\pi^2n)^{1/3}$, and $k$ without an index means $k_F$ when a mobility is evaluated. Donors scatter independently and the temperature is zero unless stated. Phase shifts are positive for attraction.

The orbital, of energy $\varepsilon_d$, is coupled to the band as in the Anderson impurity model. For each spin, in a volume $\Omega$,

$$H=\sum_{\mathbf k}\varepsilon_k c^\dagger_{\mathbf k}c_{\mathbf k}+\varepsilon_d d^\dagger d+\sum_{\mathbf k}\frac{V_k}{\sqrt\Omega}\left(c^\dagger_{\mathbf k}d+d^\dagger c_{\mathbf k}\right).$$

The coupling is isotropic and has range $1/\beta$:

$$V_k^2=\frac{8\pi\beta V^2}{(k^2+\beta^2)^2},\qquad \int\!\frac{d^3k}{(2\pi)^3}V_k^2=V^2 .$$

The second relation follows from $\int_0^\infty k^2dk/(k^2+\beta^2)^2=\pi/4\beta$. On-site repulsion is left out at first; this is reasonable when the orbital is nearly empty.

## Scattering by the orbital alone

Let a wave $\mathbf k_0$ of energy $E$ arrive. The Schrödinger equation gives the band and orbital amplitudes

$$a_{\mathbf k}=\delta_{\mathbf k\mathbf k_0}+\frac{V_k\,d}{\sqrt\Omega\,(E-\varepsilon_k+i0)},\qquad (E-\varepsilon_d)\,d=\sum_{\mathbf k}\frac{V_k a_{\mathbf k}}{\sqrt\Omega}.$$

Inserting the first into the second yields

$$d=\frac{V_{k_0}/\sqrt\Omega}{E-\varepsilon_d-\Sigma},\qquad \Sigma=\int\!\frac{d^3k}{(2\pi)^3}\frac{V_k^2}{E-\varepsilon_k+i0}.$$

The orbital then feeds the outgoing waves through $V_k$. The scattering matrix element, with $1/\Omega$ removed, is therefore $T=V_k^2/(E-\varepsilon_d-\Sigma)$ on the energy shell.

To find $\Sigma$, put $E=bk^2$ and call the integration variable $p$. Partial fractions give

$$\int_0^\infty\!\frac{p^2dp}{(p^2+\beta^2)(k^2-p^2+i0)}=\frac{1}{k^2+\beta^2}\left[-\beta^2\frac{\pi}{2\beta}-k^2\frac{i\pi}{2k}\right]=-\frac{\pi}{2(\beta-ik)}.$$

Applying $-\partial/\partial(\beta^2)=-(1/2\beta)\,\partial/\partial\beta$ squares the factor $p^2+\beta^2$ in the denominator and gives $-\pi/[4\beta(\beta-ik)^2]$. Multiplication by $8\pi\beta V^2/(2\pi^2b)$ leaves

$$\Sigma=-\frac{V^2}{b(\beta-ik)^2}.$$

Write $\Sigma=\Lambda-i\Gamma/2$. Since $(\beta-ik)^{-2}=(\beta+ik)^2/(\beta^2+k^2)^2$,

$$\frac{\Gamma}{2}=\frac{2\beta kV^2}{b(\beta^2+k^2)^2},\qquad \Lambda=-\frac{V^2(\beta^2-k^2)}{b(\beta^2+k^2)^2}.$$

Define the detuning at the Fermi energy as $\Delta=\varepsilon_d+\Lambda(E_F)-E_F$. Comparison with $V_k^2$ shows that $\Gamma/2=kV_k^2/4\pi b$. The scattering amplitude $f=-T/4\pi b$ is then

$$f=\frac1k\,\frac{\Gamma/2}{\Delta-i\Gamma/2}=\frac{e^{i\delta_r}\sin\delta_r}{k},\qquad \tan\delta_r=\frac{\Gamma/2}{\Delta}.$$

The cross-section of the isolated resonance has the Breit-Wigner form

$$\sigma_{\rm res}=4\pi|f|^2=\frac{4\pi}{k^2}\,\frac{(\Gamma/2)^2}{\Delta^2+(\Gamma/2)^2}.$$

The physical reason for the decrease is visible in $d$: far from resonance the electron's amplitude on the orbital is proportional to $1/\Delta$. It must go on and come off again, so the scattered amplitude is also proportional to $1/\Delta$ and the intensity to $1/\Delta^2$.

The width that matters is the one at the Fermi energy. In this undistorted-wave formula it is proportional to $k$ for $k\ll\beta$, so it need not equal the width at the level's own energy.

## The donor is also charged

The positive charge produces a screened attraction,

$$U(r)=-\frac{e^2}{4\pi\epsilon_0\epsilon_s r}e^{-\kappa r}.$$

This field changes the result in two ways: it distorts the waves that reach the orbital, and its scattered wave interferes with the resonant one.

Take an s-wave $u(r)/r$ and let $u_E$ be the solution with $U$ but without the orbital. Normalized in energy, it behaves at large $r$ as $(\pi bk)^{-1/2}\sin(kr+\delta_0)$. The orbital couples to $u$ through $Vg(r)$, with $g=\sqrt{2\beta}\,e^{-\beta r}$, which is the same coupling in real space. The coupled equations are solved by

$$u=u_E+Vd\,Gg,\qquad d=\frac{V\langle g|u_E\rangle}{E-\varepsilon_d-\Lambda},\qquad \Lambda=V^2\langle g|G|g\rangle .$$

Here $G$ is the standing-wave Green's function. It equals $-(1/bk)\,s(r_<)\,c(r_>)$, where $s$ and $c$ tend to $\sin(kr+\delta_0)$ and $\cos(kr+\delta_0)$; the prefactor gives the slope the jump $1/b$ that the equation requires. Because $s=\sqrt{\pi bk}\,u_E$, at large $r$

$$Gg\to-\pi\langle g|u_E\rangle\frac{\cos(kr+\delta_0)}{\sqrt{\pi bk}} .$$

With $E-\varepsilon_d-\Lambda=-\Delta$ at the Fermi energy,

$$u\propto\sin(kr+\delta_0)+\frac{\Gamma/2}{\Delta}\cos(kr+\delta_0),\qquad \frac\Gamma2=\pi V^2|\langle g|u_E\rangle|^2 .$$

The right-hand side is proportional to $\sin(kr+\delta_0+\delta_r)$. The two phases add, provided that $\Gamma$ and $\Lambda$ are computed with the distorted waves.

### Which scattering limits the current

Scattering through an angle $\theta$ removes the fraction $1-\cos\theta$ of forward momentum. With $A_l=e^{i\delta_l}\sin\delta_l$ the amplitude is $f=k^{-1}\sum_l(2l+1)A_lP_l(\cos\theta)$. The integrals needed are

$$\int_{-1}^1\!P_l^2dx=\frac{2}{2l+1},\qquad \int_{-1}^1\!xP_lP_{l+1}dx=\frac{2(l+1)}{(2l+1)(2l+3)}.$$

They give

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l\left[(2l+1)|A_l|^2-2(l+1)\,{\rm Re}\,A_l^*A_{l+1}\right].$$

Split $2l+1=(l+1)+l$ and shift the index in the second part. The sum becomes $\sum_l(l+1)|A_l-A_{l+1}|^2$. Since $A_l=(e^{2i\delta_l}-1)/2i$,

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).$$

The relaxation rate is $1/\tau=nv\sigma_{\rm tr}$ with $v=\hbar k/m$, so

$$\mu=\frac{e\tau}{m}=\frac{e}{n\hbar k\,\sigma_{\rm tr}} .$$

### The slow term

Let $\sigma_C$ be the transport cross-section without the orbital, and $a=\delta_0-\delta_1$. At fixed screening the orbital changes only the $l=0$ term of the sum:

$$\sin^2(a+\delta_r)-\sin^2a=\tfrac12\left[\cos2a-\cos(2a+2\delta_r)\right].$$

Expanding the last cosine and using $1-\cos2\delta_r=2\sin^2\delta_r$ gives

$$\sigma_{\rm tr}-\sigma_C=\frac{4\pi}{k^2}\left[\cos2a\,\sin^2\delta_r+\tfrac12\sin2a\,\sin2\delta_r\right].$$

The first term is direct Breit-Wigner scattering and falls as $1/\Delta^2$. The second is interference. Far from resonance $\sin2\delta_r\approx\Gamma/\Delta$, so it falls only as $1/\Delta$. For an attractive centre with $0<a<\pi/2$ and an empty level above $E_F$ it is positive: the detuned orbital acts as a weak extra attraction at a site that already attracts.

For $\cos2a>0$ the two terms are equal when $\tan\delta_r=\tan2a$. At larger detuning interference dominates.

### Screening must be adjusted

The electrons gathered around a donor must neutralize one charge. Put the donor in a large sphere of radius $R$. The allowed states satisfy $kR+\delta_l-l\pi/2=N\pi$, so each channel gains $\delta_l/\pi$ states below the Fermi energy. If no bound state has split off below the band, counting the $2l+1$ orientations and two spins gives the Friedel sum rule

$$F(\kappa)+\delta_r=\frac\pi2,\qquad F(\kappa)=\sum_l(2l+1)\delta_l .$$

These are states of the coupled system, so charge on the orbital is included. The rule fixes one number; if the potential keeps the form above with unit charge, that number is $\kappa$. A small $\delta_r$ shifts it by $-\delta_r/F'(\kappa)$, and to first order

$$\sigma_{\rm tr}-\sigma_C=\delta_r\left[\frac{4\pi}{k^2}\sin2a-\frac{\sigma_C'(\kappa)}{F'(\kappa)}\right].$$

Re-screening changes the coefficient, but the excess remains proportional to $1/\Delta$ unless the bracket vanishes. Stronger screening weakens both $F$ and $\sigma_C$ here, so the correction lowers the excess.

## How large the effect is

The example takes rough typical values for In$_2$O$_3$: $m=0.22\,m_e$, $\epsilon_s=9$, and $n=2\times10^{20}$ cm$^{-3}$, a density in the range of transparent conducting films. The coupling $V=0.5$ eV and range $1/\beta=0.15$ nm are chosen model values, not those of a named dopant.

These inputs give $k_F=1.809$ nm$^{-1}$, $E_F=0.567$ eV and $b=E_F/k_F^2=0.173$ eV nm$^2$. For undistorted waves,

$$\frac\Gamma2=\frac{2(6.67)(1.809)(0.5)^2}{0.173\,(44.4+3.27)^2}\ {\rm eV}\approx0.0153\ {\rm eV}.$$

The Coulomb attraction increases the wave amplitude at the donor and raises this to 0.0225 eV.

Without the resonance the sum rule gives $\kappa=1.049$ nm$^{-1}$, with $\delta_0=0.350$ and $\delta_1=0.132$. The transport cross-section is 0.236 nm$^2$, hence

$$\mu_C=\frac{1.602\times10^{-19}}{(2\times10^{26})(1.055\times10^{-34})(1.809\times10^9)(0.236\times10^{-18})}\ \frac{\rm m^2}{\rm V\,s},$$

or about 178 cm$^2$/Vs. This is the ionized-donor limit of the model. Moving the level away lets the mobility approach this limit from below; it does not remove the limit.

| $\Delta$ (eV) | resonance alone (cm$^2$/Vs) | full (cm$^2$/Vs) |
|---:|---:|---:|
| 0.10 | 228 | 58 |
| 0.25 | 1360 | 105 |
| 1.00 | 21500 | 154 |
| 2.00 | 86100 | 165 |

The middle column counts only $\sigma_{\rm res}$. At 1 eV it would suggest that the resonance is negligible, yet the full mobility is still 13% below the limit. The phases explain why. Here $a=0.219$ and $\delta_r=0.0225$, while $4\pi/k^2=3.84$ nm$^2$ is 16.3 times $\sigma_C$. Relative to $\sigma_C$, the direct term is

$$16.3\times\cos(0.437)\times(0.0225)^2\approx0.0075,$$

and the interference term is

$$16.3\times\tfrac12\sin(0.437)\times\sin(0.045)\approx0.155 .$$

Interference contributes about twenty times as much. Their sum is 16.3% at fixed screening and 15.5% after $\kappa$ is readjusted. The second figure depends on how the sum rule is met: lowering the central charge at fixed $\kappa$ instead gives 13.1%, and 67 rather than 58 cm$^2$/Vs at 0.1 eV. With these phases the two terms are equal at a detuning of only $0.0225/\tan(0.437)\approx0.05$ eV.

The power laws were tested on the self-consistent solutions at 5 and 10 eV, energies used as a mathematical limit and not as a realistic single-band situation. The exponent of $\Delta$ was $-2.00$ for the resonance alone and $-1.01$ for the full excess.

The addition of phases was also tested by diagonalizing the coupled s-wave problem in a sphere of radius 40 nm, with $V=1$ eV, $\kappa=1.1$ nm$^{-1}$ and $\varepsilon_d=0.8$ eV. For states between 0.4 and 1.1 eV, which span the resonance, the largest phase discrepancy was $8\times10^{-4}$ rad.

## Limiting cases

**On resonance.** At $\Delta=0$, $\delta_r=\pi/2$. The resonance satisfies the sum rule by itself, so within this screening model the Coulomb phases vanish. Then $\sigma_{\rm tr}=4\pi/k^2$ and

$$\mu=\frac{ek}{4\pi\hbar n}\approx11\ {\rm cm^2/Vs}.$$

The mass has cancelled at given density. This is a result for non-interacting electrons. Close to resonance the orbital fills appreciably, and a repulsion of several eV is then far larger than the width. The entries at small detuning show the trend of the model and should not be used as predictions for a correlated orbital.

**A neutral dopant.** Suppose the centre has neither a donor charge nor any other short-range potential. Then $\delta_0=\delta_1=0$ before the orbital is coupled. The term linear in $\delta_r$ disappears. Any screening response to the orbital has phases of order $\delta_r$, so its effect on the cross-section is also of order $\delta_r^2$. The simple $1/\Delta^2$ law therefore applies to the excess scattering of such a centre, though screening can alter its coefficient. A neutral centre with a short-range potential of its own has nonzero phases, and the linear term can return.

**A level far below the Fermi energy.** For $\Delta<0$, $\delta_r$ approaches $\pi$ and $\sin2\delta_r$ is negative. With the Coulomb potential held fixed, interference now reduces scattering. This does not by itself recommend such dopants: the level is filled, so the charge to be screened and the number of electrons supplied must be reconsidered.

## What to do with the result

A level's position alone is insufficient for choosing a dopant. The relevant quantities are its detuning divided by its half-width at $E_F$, and the phases of the donor's Coulomb field. To first order, at fixed screening, keeping the relative excess below a small number $x$ requires

$$\Delta\gtrsim\frac{\Gamma}{2}\,\frac{4\pi}{k^2\sigma_C}\,\frac{\sin2a}{x}.$$

To retain 90% of $\mu_C$, the cross-section may rise by $x=1/9$. The estimate is $0.0225\times16.3\times0.423\times9\approx1.4$ eV, and the calculation with $\kappa$ readjusted gives 1.38 eV, or 61 half-widths. Meeting the sum rule by lowering the central charge at fixed $\kappa$ gives 1.17 eV, so the figure is good to about 0.2 eV within the model. If interference were ignored, one would ask for $\sigma_{\rm res}=\sigma_C/9$. That gives $\sin^2\delta_r=0.0068$ and a detuning of only 0.27 eV.

At fixed density, mass, range and dielectric constant, the 90% condition fixes $\kappa$ and $\delta_r$. The required $\Delta$ is then proportional to $\Gamma$, hence to $V^2$. Halving $V$ lowers it to about 0.35 eV; doubling $V$ raises it to about 5.5 eV, where a single-band model is no longer credible. Weak hybridization is thus as useful as a high level.

Doping density also matters. If the level is fixed relative to the band bottom, adding electrons raises $E_F$ towards it and, in the undistorted-wave formula for $k\ll\beta$, increases the width. For the charged donor the distorted half-width grows much more slowly, from 0.020 to 0.024 eV between $2\times10^{19}$ and $5\times10^{20}$ cm$^{-3}$, so the width is the minor part of the effect. With the level fixed at 1.59 eV, $\mu/\mu_C$ falls from 0.955 to 0.70 over that range: in this model a dopant that is nearly harmless at low density becomes harmful at high density. Dopants should be compared at equal carrier density and with equal compensation, since extra charged centres change the reference mobility.

## Real films and the limits of the estimate

Good crystalline In$_2$O$_3$ films have room-temperature mobilities of roughly 100 cm$^2$/Vs, so the model is in a realistic range, but agreement in size does not identify the scattering mechanism. The following estimates refer to the donor detuned by 1 eV.

- **Temperature.** Averaging over the Fermi edge at 300 K, with the screening, level and chemical potential held fixed, changes 154 to 155 cm$^2$/Vs.
- **Phonons.** An unscreened polar-optical estimate, with $\hbar\omega=0.05$ eV and $\epsilon_\infty=4$, neglects the phonon energy against $E_F$ in the final wavenumber. For momentum transfer $q$, $q^2=2k^2(1-\cos\theta)$, so the angular average of $(1-\cos\theta)/q^2$ is $1/2k^2$. With $N$ the thermal phonon number and $n_F$ the Fermi function, the linearized collision rate at $E_F$ weights emission by $N+1-n_F(E_F-\hbar\omega)$ and absorption by $N+n_F(E_F+\hbar\omega)$. Their sum is $2/\sinh(\hbar\omega/k_BT)$. With $\rho=k/4\pi^2b$ per spin,
$$\frac1{\tau_{\rm ph}}=\frac{2\pi\rho}{\hbar}\,\frac{e^2\hbar\omega}{2\epsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)\frac{1}{2k^2}\,\frac{2}{\sinh(\hbar\omega/k_BT)} .$$
This alone gives about 560 cm$^2$/Vs, and adding rates lowers the mobility to about 120 cm$^2$/Vs. Two corrections act in opposite directions. The occupation weight is smallest at $E_F$ (0.59, against 0.76 averaged over the thermal window), and solving the linearized Boltzmann equation with the same unscreened coupling gives about 440 cm$^2$/Vs for phonons alone and 114 cm$^2$/Vs combined. Screening by the conduction electrons weakens the polar coupling; in the static Thomas-Fermi form it raises these to about 960 and 133 cm$^2$/Vs.
- **Repulsion.** The orbital holds about 0.0048 electrons (the sum over discrete sphere states in the output gives 0.0050). A rough repulsion of 3 eV raises the level by about $3\times0.0048/2$ eV, or 7 meV, which is small beside 1 eV.
- **Band shape.** If 0.22 $m_e$ is the band-edge mass, a two-band estimate with a rough 2.8 eV gap makes the mass at $E_F$ roughly 1.2 to 1.35 times larger, depending on how the free-electron term is treated (the output uses one such form and gives 1.22). The phases would have to be recomputed.
- **Independent donors.** The product $k_F\ell$, with $\ell$ the transport mean free path, is 33, so an electron travels several wavelengths before its direction is lost. The mean donor spacing, 1.7 nm, is however less than twice the screening length of 0.95 nm. Neighbouring fields overlap, and the resulting correction has not been calculated.

Grain boundaries, compensation, dopant clusters and structural disorder are also absent. Where they are important, an ionized-donor limit computed for a perfect band should not be assigned to the film.

The donor's own short-range potential is missing too. Within about a bond length of the nucleus, a real dopant differs from a point charge screened by the bulk dielectric constant. The difference changes $\delta_0$, and with it the size and possibly the sign of the interference term. The detunings found here therefore illustrate the mechanism and are not predictions for a named dopant.

Orbital symmetry needs separate attention. An orbital that couples only to $l=2$ waves has a matrix element proportional to $k^2$ at small $k$. Its width then varies as $k^5$ instead of $k$, and it interferes with different Coulomb phases. The s-wave numbers apply only where the local symmetry permits an s-wave coupling of the assumed strength. The numerical output below gives the remaining detunings and intermediate values.

## Numbers as computed

```
mass 0.22 m_e; static eps 9.0; optical eps 4.0
electron and donor density 2.0e+20 cm^-3
hybridization V 0.5 eV; range 0.15 nm
Fermi wavenumber 1.809 nm^-1; Fermi energy 0.567 eV
Thomas-Fermi kappa 1.032 nm^-1
Friedel kappa, no resonance 1.049 nm^-1
half-width at E_F, free waves 0.0153 eV
half-width at E_F, Coulomb waves 0.0225 eV
level shift at E_F, Coulomb waves -0.0259 eV
Coulomb phases l=0,1,2: 0.3502 0.1316 0.0590 rad
ionized-donor cross-section 0.2362 nm^2
ionized-donor mobility limit 177.7 cm2/Vs
unitary cross-section 3.839 nm^2
mobility at zero detuning 10.9 cm2/Vs
Columns: detuning eV | delta_r rad | sin^2 | kappa nm^-1 |
  resonance-only mobility | full mobility cm2/Vs | full/limit
 0.05 | 0.4200 | 1.66e-01 | 1.229 | 65.8 | 30.8 | 0.173
 0.10 | 0.2208 | 4.80e-02 | 1.133 | 228 | 57.8 | 0.325
 0.25 | 0.0898 | 8.04e-03 | 1.081 | 1.36e+03 | 104.5 | 0.588
 0.50 | 0.0450 | 2.03e-03 | 1.065 | 5.4e+03 | 134.2 | 0.755
 1.00 | 0.0225 | 5.08e-04 | 1.057 | 2.15e+04 | 153.8 | 0.865
 2.00 | 0.0113 | 1.27e-04 | 1.053 | 8.61e+04 | 165.2 | 0.929
 4.00 | 0.0056 | 3.18e-05 | 1.051 | 3.44e+05 | 171.3 | 0.964
power of detuning, 5 to 10 eV: resonance alone -2.000
power of detuning, 5 to 10 eV: full excess -1.007
Excess scattering at 1 eV, relative to ionized-donor limit:
  direct Breit-Wigner term 0.75 %
  interference term 15.51 %
  sum at fixed screening 16.26 %
  with screening readjusted 15.54 %
detuning for 90 % of limit, full 1.382 eV
  in half-widths 61.3; delta_r 0.0163 rad
detuning for 90 %, no interference 0.272 eV
Neglected effects, donor detuned by 1 eV:
  thermal energy at 300 K 0.0259 eV
  mobility at 0 K 153.8, smeared 155.2 cm2/Vs
  phonon energy 0.05 eV; phonon-only mobility 558 cm2/Vs
  with phonons added 121.5 cm2/Vs
  gap 2.8 eV; nonparabolic mass factor 1.22
  level occupation 0.0050 electrons
  repulsion 3.0 eV; Hartree shift 7.5 meV
  relaxation time 19.2 fs; path 18.3 nm
  k_F times path 33.1
  donor spacing 1.71 nm; screening length 0.95 nm
largest phase error in box test 8.4e-04 rad
```
